# Two-Step Tunnelling Through an Interlayer Trap: Best Position and Exponent

**Q.** A metal is separated from a semiconductor by a thin insulator, and somebody tells me that a defect in the insulator helps electrons across. I doubt it. The electron must cross the same thickness with or without the defect.

**A.** Let us fix a model in which the question has an answer. The insulator fills $0<x<d$, with the metal at $x=0$ and the semiconductor at $x=d$. An electron of given energy lies an energy $\phi$ below the insulator's conduction band. This barrier height is uniform for now, and the effective mass is $m$. Under the barrier the wavefunction obeys

$$-\frac{\hbar^2}{2m}\psi''+\phi\,\psi=0,\qquad \psi\propto e^{-\kappa x},\qquad \kappa=\frac{\sqrt{2m\phi}}{\hbar}.$$

The amplitude falls by $e^{-\kappa d}$ across the layer. A rate goes as the squared amplitude, so the direct rate is

$$R_{\rm dir}=\nu\,e^{-2\kappa d},$$

where $\nu$ is an attempt rate. Now put one trap at $x$, with its level at the electron's energy. Tunnelling between metal and trap covers a distance $x$, and between trap and semiconductor a distance $d-x$:

$$\Gamma_1=\nu\,e^{-2\kappa x},\qquad \Gamma_2=\nu\,e^{-2\kappa(d-x)}.$$

I take the same $\nu$ in all three rates. That is an assumption, and we shall relax it. The exponential law itself needs each distance to be several times $1/(2\kappa)$, so a trap close to an interface is outside its reach.

**Q.** Then you have proved my point. Two steps in succession have the factor $e^{-2\kappa x}e^{-2\kappa(d-x)}=e^{-2\kappa d}$, the same as before.

**A.** The product would apply if both steps had to succeed in a single attempt. They need not. After the first step the electron sits in the trap and can make many attempts at the second. What adds up is waiting time, not exponent. With a full metal state and an empty semiconductor state, the mean time per transferred electron is $1/\Gamma_1$ to fill the trap plus $1/\Gamma_2$ to empty it.

**Q.** Electrons can also go back. Do it properly, with occupations.

**A.** Let $n$ be the probability that the trap is occupied, and let $f_L$ and $f_R$ be the occupations of metal and semiconductor states at the trap's energy. The trap holds at most one electron and, for now, has no spin degeneracy. Phase memory is lost, so probabilities suffice. The net flow from the metal into the trap is filling minus return:

$$\Gamma_1 f_L(1-n)-\Gamma_1(1-f_L)n=\Gamma_1(f_L-n),$$

because the two terms in $f_Ln$ cancel. The semiconductor side has the same form, so

$$\frac{dn}{dt}=\Gamma_1(f_L-n)+\Gamma_2(f_R-n).$$

Setting this to zero gives

$$n=\frac{\Gamma_1f_L+\Gamma_2f_R}{\Gamma_1+\Gamma_2},\qquad f_L-n=\frac{\Gamma_2(f_L-f_R)}{\Gamma_1+\Gamma_2}.$$

The steady flux is therefore

$$J=\Gamma_1(f_L-n)=R\,(f_L-f_R),\qquad R=\frac{\Gamma_1\Gamma_2}{\Gamma_1+\Gamma_2}.$$

For direct tunnelling, forward minus backward flow is

$$R_{\rm dir}\,[f_L(1-f_R)-f_R(1-f_L)]=R_{\rm dir}(f_L-f_R).$$

The occupation factor is common to both routes and drops out of their ratio. We may compare $R$ with $R_{\rm dir}$, understood as a rate per trap and a rate per attempting electron at the same energy.

**Q.** Where should the trap be? Near the metal it fills quickly, which sounds useful.

**A.** It fills quickly and then empties slowly. Write the reciprocal of $R$ as the sum of the two waiting times:

$$\frac1R=\frac1{\Gamma_1}+\frac1{\Gamma_2}=\frac{e^{2\kappa x}+e^{2\kappa(d-x)}}{\nu}.$$

For two positive numbers $a$ and $b$, $(\sqrt a-\sqrt b)^2\ge0$ gives $a+b\ge2\sqrt{ab}$, with equality if and only if $a=b$. Here the product under the root does not depend on $x$:

$$\frac1R\ge\frac{2}{\nu}\sqrt{e^{2\kappa x}e^{2\kappa(d-x)}}=\frac{2e^{\kappa d}}{\nu}.$$

Equality requires $2\kappa x=2\kappa(d-x)$, that is, $x=d/2$. Hence

$$R_{\max}=\frac{\nu}{2}\,e^{-\kappa d}\quad\text{at}\quad x=\frac d2 .$$

The midplane is the single global maximum, and the exponent is $\kappa d$ in place of $2\kappa d$. Your product $e^{-2\kappa d}$ is still there, but under a square root.

**Q.** So the rate is the square root of the direct one?

**A.** Not quite. The exponent is halved, while the prefactor is $\nu/2$, because two equal waiting times add. The gain is

$$\frac{R_{\max}}{R_{\rm dir}}=\frac{e^{\kappa d}}2 .$$

It exceeds one if $\kappa d>\ln2$. In the formal limit $\kappa d\to0$ the stop in the trap costs a factor of two. If direct tunnelling has its own attempt rate $\nu_0$, the gain is multiplied by $\nu/\nu_0$, and the exponents stay as they are.

**Q.** Traps do not place themselves at the midplane. How quickly is the advantage lost?

**A.** Let $u=x-d/2$. Then $2\kappa x=\kappa d+2\kappa u$ and $2\kappa(d-x)=\kappa d-2\kappa u$, so

$$e^{2\kappa x}+e^{2\kappa(d-x)}=e^{\kappa d}\left(e^{2\kappa u}+e^{-2\kappa u}\right)=2e^{\kappa d}\cosh(2\kappa u),$$

$$R(u)=\frac{\nu\,e^{-\kappa d}}{2\cosh(2\kappa u)} .$$

Half the maximum is reached where $\cosh(2\kappa u)=2$. The full width at half maximum is therefore $\operatorname{arcosh}(2)/\kappa$, provided this fits inside the layer. The width does not grow with $d$. Formally, at either interface, the formula gives $\nu e^{-2\kappa d}/(1+e^{-2\kappa d})$, which is close to the direct rate for a thick barrier: a trap at the edge brings no gain.

**Q.** You threw away the phase. Perhaps the halving is an artefact of that.

**A.** Consider a fully coherent resonance at energy $E_0$. Its transmission is

$$T(E)=\frac{\Gamma_1\Gamma_2}{(E-E_0)^2/\hbar^2+(\Gamma_1+\Gamma_2)^2/4}.$$

If occupations vary little across the resonance, the flux contains the integral of $T$. With $\omega=(E-E_0)/\hbar$ and $\int d\omega/(\omega^2+a^2)=\pi/a$, where $a=(\Gamma_1+\Gamma_2)/2$,

$$\int\frac{dE}{2\pi\hbar}\,T(E)=\frac{\Gamma_1\Gamma_2}{2\pi}\,\frac{2\pi}{\Gamma_1+\Gamma_2}=\frac{\Gamma_1\Gamma_2}{\Gamma_1+\Gamma_2}.$$

This is $R$ again. Phase loss is thus not what halves the exponent when the energy window is much wider than the resonance. At one sharp energy the coherent result is different: for $\Gamma_1=\Gamma_2$ and $E=E_0$, $T=1$ at any thickness.

**Q.** That formula still contains your assumed leg rates. Is there a check that does not?

**A.** Yes. The one-dimensional Schrödinger equation was solved for a barrier containing an attractive delta well, with the well's level at half the barrier height and identical leads. Transmission was integrated over the resonance. Between $\kappa d=12$ and $\kappa d=14$, with the well kept at the midplane, the logarithm of the integrated transmission fell with slope $-1.0000\,\kappa$. Without the well, at fixed energy, the slope was $-2.0000\,\kappa$. Moving the well to $\kappa u=\pm1$ and $\pm2$ at $\kappa d=12$ reproduced $1/\cosh(2\kappa u)$ with a largest relative error of 0.11 %.

**Q.** Now give me numbers for a contact.

**A.** Take rough values in the regime of a metal/Al$_2$O$_3$/n-Si contact: $d=2.0$ nm, $\phi=2.0$ eV, $m=0.30\,m_e$ and a round $\nu=10^{13}$ s$^{-1}$. Then

$$\kappa=\frac{\sqrt{2(0.30\,m_e)(2.0\ \text{eV})}}{\hbar}=3.97\ \text{nm}^{-1},$$

so $2\kappa d=15.87$ and $\kappa d=7.94$. The rates are

$$R_{\rm dir}=10^{13}\,e^{-15.87}\ \text{s}^{-1}=1.28\times10^{6}\ \text{s}^{-1},$$

$$R_{\max}=\tfrac12\,10^{13}\,e^{-7.94}\ \text{s}^{-1}=1.79\times10^{9}\ \text{s}^{-1}.$$

The gain is about 1400. Numerical maximization of the steady master-equation flux puts the best trap at 1.0000 nm, the midplane. The profile's full width is $1.317/3.97=0.33$ nm, about a sixth of the layer. The gain would fall to one at $d=\ln2/\kappa=0.17$ nm, but that is less than an atomic spacing and the barrier picture has no meaning there.

The resonance width is $\hbar(\Gamma_1+\Gamma_2)=2\hbar\nu e^{-\kappa d}=4.7\times10^{-6}$ eV, against $k_BT=0.026$ eV at 300 K. This width is only as good as the round $\nu$. The one-dimensional delta well with these parameters has a width of 2 to 6 meV, depending on the leads, which corresponds to $\nu$ near $10^{16}$ s$^{-1}$. A three-dimensional point trap between free-electron metals has about 0.7 meV. The wide-window condition of the coherent argument then still holds, though with a much smaller margin.

**Q.** One lucky trap does not make a contact. What does a random distribution carry?

**A.** Let $N_t$ be a uniform volume density of traps resonant with the electrons that carry the current, acting independently. Per unit area, with $v=2\kappa u$ and $dx=dv/(2\kappa)$,

$$N_t\int_0^dR\,dx=\frac{N_t\nu e^{-\kappa d}}{4\kappa}\int_{-\kappa d}^{\kappa d}\frac{dv}{\cosh v}.$$

Define $\operatorname{gd}(z)=2\arctan[\tanh(z/2)]$. Its derivative is

$$\frac{\operatorname{sech}^2(z/2)}{1+\tanh^2(z/2)}=\frac1{\cosh^2(z/2)+\sinh^2(z/2)}=\frac1{\cosh z},$$

and $\operatorname{gd}(0)=0$. The even integrand therefore gives $2\operatorname{gd}(\kappa d)$, and

$$N_t\int_0^dR\,dx=N_t\,\nu\,e^{-\kappa d}\,\ell,\qquad \ell=\frac{\operatorname{gd}(\kappa d)}{2\kappa}\to\frac{\pi}{4\kappa}\quad(\kappa d\gg1).$$

The halved exponent survives the average. The layer behaves as if traps in a slice of width $\ell$ carried $\nu e^{-\kappa d}$ each. Here $\ell=0.198$ nm.

For comparison, let $10^{13}$ electrons per cm$^2$ attempt the direct crossing, and choose $N_t=10^{19}$ cm$^{-3}$. The slice contains $10^{19}\times0.198\times10^{-7}=1.98\times10^{11}$ traps per cm$^2$, so

$$\frac{\text{trap flux}}{\text{direct flux}}=\frac{1.98\times10^{11}}{10^{13}}\,e^{7.94}\approx55 .$$

The fluxes are equal at $N_t=10^{19}/55.4=1.8\times10^{17}$ cm$^{-3}$, with all other settings held fixed. The large gain per trap has to pay for the small number of traps.

**Q.** Equal attempt rates on two such different sides look suspicious. What if they differ?

**A.** Put $\nu_1$ in $\Gamma_1$ and $\nu_2$ in $\Gamma_2$. The product is now $\Gamma_1\Gamma_2=\nu_1\nu_2e^{-2\kappa d}$, still independent of $x$. The same inequality gives the optimum at $\Gamma_1=\Gamma_2$. Taking logarithms,

$$\ln\nu_1-2\kappa x=\ln\nu_2-2\kappa d+2\kappa x,$$

$$x^*=\frac d2+\frac{\ln(\nu_1/\nu_2)}{4\kappa},\qquad R_{\max}=\frac{\sqrt{\nu_1\nu_2}}2\,e^{-\kappa d}.$$

The trap moves away from the faster side, which can afford the longer distance. This holds if $x^*$ lies inside the layer, that is, if $|\ln(\nu_1/\nu_2)|<2\kappa d$. Otherwise the formula puts the best position at an edge, where the exponential law is unreliable, and the halved-exponent result no longer applies.

Spin provides an example. Let an empty trap accept either spin but never two electrons, with $f_L=1$ and $f_R=0$. If $p_0$ is the probability of an empty trap, balance reads $2\Gamma_1p_0=\Gamma_2(1-p_0)$. Thus $p_0=\Gamma_2/(2\Gamma_1+\Gamma_2)$, and the flux is

$$2\Gamma_1p_0=\frac{(2\Gamma_1)\Gamma_2}{2\Gamma_1+\Gamma_2}.$$

This is the earlier form with $\nu_1=2\nu$ and $\nu_2=\nu$. The shift is $\ln2/(4\kappa)=0.044$ nm, towards the semiconductor.

**Q.** Silicon may also have a depletion barrier of its own behind the insulator. Is that another unequal rate?

**A.** Yes, if the electron has to tunnel through it. Suppose a residual barrier $\phi_b$ with parabolic band bending $\phi_b(1-y/W)^2$, where $y$ is the depth into silicon, $W=\sqrt{2\varepsilon\phi_b/(e^2N_D)}$, $\varepsilon$ is the permittivity and $N_D$ the donor density. For an electron at the bulk band edge, the extra exponent is

$$S_b=2\int_0^W\frac{\sqrt{2m_{\rm Si}\phi_b}}\hbar\left(1-\frac yW\right)dy=\frac{W\sqrt{2m_{\rm Si}\phi_b}}\hbar .$$

Then $\nu_2=\nu e^{-S_b}$, and the optimum shifts by $S_b/(4\kappa)$ towards the semiconductor. With $\phi_b=0.30$ eV, $N_D=10^{20}$ cm$^{-3}$ and a relative permittivity set to 11.7 as a model input (silicon's is about 12), $W=1.97$ nm. Silicon's light mass, $0.19\,m_e$, gives $S_b=2.41$ and a shift of 0.15 nm. Its heavy mass, $0.92\,m_e$, gives $S_b=5.30$ and a shift of 0.33 nm, as large as the full width of the original profile. The midplane rule is then visibly wrong. In this model the total exponent is still halved: for the light mass it goes from $15.87+2.41=18.28$ to 9.14.

Two limits apply. At this doping silicon is degenerate, with its Fermi level about 0.065 eV above the bulk band edge at 300 K. Electrons at the Fermi level meet a lower and thinner barrier: $S_b$ is about 1.4 for the light mass and 3.1 for the heavy one, and the shifts are 0.09 and 0.19 nm. These figures keep the parabolic profile; a self-consistent profile with Fermi–Dirac electrons raises them by about 15 %, to 1.6 and 3.6, with shifts of 0.10 and 0.23 nm. The flat insulator barrier also assumes that charge at the interface compensates the depletion charge. Without such compensation, an insulator of relative permittivity 9 would carry a field of about 4 MV/cm, a drop of about 0.8 V over 2 nm. The barrier would then be strongly tilted, and both the exponents and the shifts would change.

**Q.** And if the insulator barrier is not flat?

**A.** Replace distances by tunnelling actions. Let

$$S_1(x)=2\int_0^x\kappa(x')\,dx',\qquad S_2(x)=2\int_x^d\kappa(x')\,dx',\qquad S=S_1+S_2 .$$

In this leading-exponential approximation, with equal attempt rates,

$$R=\frac{\nu}{e^{S_1}+e^{S_2}}\le\frac\nu2e^{-S/2},$$

with equality at $S_1=S_2=S/2$. Halving the action is the general rule. It coincides with the midplane for a mirror-symmetric barrier.

A bias of 0.10 V across 2.0 nm is a field of 0.50 MV/cm, about 6 % of a rough breakdown field of 8 MV/cm. At fixed electron energy the barrier now falls from 2.0 eV at the metal to 1.9 eV at the semiconductor. The higher metal side uses up half the action sooner, so the optimum moves 0.006 nm towards the metal. The direct exponent becomes 15.67.

**Q.** Small corrections are easy to confess. Which ones are large?

**A.** Two concern the barrier itself; each is taken separately, with the other inputs held fixed. The image force lowers the barrier. Between two ideal metal plates, with relative permittivity 3.0 for the fast response, the lowering at the midplane is 0.17 eV and it is greater near the plates. The direct exponent drops to 13.35 and the gain to $e^{13.35/2}/2\approx400$. This overstates the effect for silicon, which screens less completely than a metal.

The other is the insulator's valence band. In a two-band model with gap $E_g$, energy measured from the conduction-band edge obeys $E(E+E_g)=E_g\hbar^2k^2/(2m)$. Setting $E=-\phi$ and $k=i\kappa'$ gives

$$\phi(E_g-\phi)=E_g\frac{\hbar^2\kappa'^2}{2m},\qquad \kappa'=\kappa\sqrt{1-\frac{\phi}{E_g}} .$$

For a rough $E_g=6.5$ eV the direct exponent is $15.87\sqrt{1-2.0/6.5}=13.21$, and the gain is about 370. Both models preserve the midplane and the halving, since the barrier remains symmetric. With silicon on one side the image lowering is unequal, and the optimum moves about 0.02 nm towards the semiconductor; the action is still halved there.

Temperature does little to the barrier. A transverse energy $k_BT$ adds 0.10 to the direct exponent. The Boltzmann factor for passing over the barrier is $2.5\times10^{-34}$, negligible beside $e^{-15.87}\approx1.3\times10^{-7}$.

**Q.** You assumed that the trap does not notice being charged. In an oxide I would expect the atoms around it to move.

**A.** That is a damaging objection to the number 1400. Let $\lambda$ be the energy released by the lattice after capture, and treat the phonons classically. Measure $E$ from the relaxed trap level, held halfway between the two Fermi levels, which lie at $\pm\delta$ with $\delta=0.05$ eV for our bias. Capture from the metal then carries the thermal factor

$$F=\int f_L(E)\,\frac{e^{-(E-\lambda)^2/(4\lambda k_BT)}}{\sqrt{4\pi\lambda k_BT}}\,dE .$$

Let $B$ be the corresponding factor for return to the metal, with $f_L\to1-f_L$ and $\lambda\to-\lambda$ in the Gaussian's centre. Because the Fermi levels are placed symmetrically, emission into the semiconductor has factor $F$ and capture from it has factor $B$. The steady occupation is

$$n=\frac{\Gamma_1F+\Gamma_2B}{(\Gamma_1+\Gamma_2)(F+B)},\qquad 1-n=\frac{\Gamma_1B+\Gamma_2F}{(\Gamma_1+\Gamma_2)(F+B)}.$$

In the flux $\Gamma_1[F(1-n)-Bn]$ the terms $\Gamma_1FB$ cancel, leaving

$$J=\frac{\Gamma_1\Gamma_2}{\Gamma_1+\Gamma_2}\,\frac{F^2-B^2}{F+B}=\frac{\Gamma_1\Gamma_2}{\Gamma_1+\Gamma_2}(F-B).$$

For a level held halfway between the Fermi levels, the dependence on position is untouched, so the midplane and the halved exponent survive. A level elsewhere makes the two sides unequal: with the $\lambda$ used below, raising it by 0.10 eV moves the optimum about 0.09 nm towards the metal. The prefactor, however, is reduced by relaxation. Without relaxation, $F-B$ would be $f_L-f_R=\tanh[\delta/(2k_BT)]$ at the trap level. For a rough $\lambda=0.50$ eV the ratio of the two is $4.2\times10^{-3}$, and the gain falls from about 1400 to about 6. With every trap level held halfway, the areal ratio falls from 55 to $55.4\times4.17\times10^{-3}=0.23$ (about 0.25 if the levels follow the potential drop across the layer), so with these inputs direct tunnelling carries more than the traps. The verdict depends on the assumed prefactors: for a point trap between free-electron leads the elastic areal ratio is about 340 to 500 in place of 55, and the same relaxation factor leaves it between about 1.4 and 2. Classical phonons exaggerate the loss, because phonon energies in an oxide can exceed $k_BT$. With a single quantum mode of 0.05 eV the gain is about 9 and the areal ratio 0.35; with one of 0.10 eV they are about 21 and 0.85. These estimates keep $\kappa$ fixed over the energies involved and assume available states around both Fermi levels.

**Q.** How far, then, would you trust the example for a real contact?

**A.** A thickness of 2 nm, a barrier near 2 eV and a mass near $0.3\,m_e$ are reasonable rough values for thin Al$_2$O$_3$ on silicon. The attempt rate is a round number, and $10^{19}$ cm$^{-3}$ of traps all resonant with the current describes a defect-rich layer, because real defect levels are spread in energy. Two assumptions are seriously broken, in opposite directions. Equal attempt rates understate the trap: in the one-dimensional delta-well model at 0.10 V the flux gain is about $10^5$, not 1400. The rigid, elastic trap overstates it: with $\lambda=0.50$ eV and classical phonons, relaxation alone costs a factor of about 240 in the gain, and still a factor of the order of 100 with quantum phonons. I would therefore not quote 1400 as a property of such contacts.

The more robust statement concerns thickness. If the traps stay resonant, their density and the barrier stay fixed, and the attempt rates do not change with $d$, each added nanometre lowers the logarithm of the direct rate by 7.94 and that of the midplane-trap rate by 3.97. With a point-like trap and a wide range of transverse momenta in both electrodes, the attempt rates themselves fall slowly with $d$, and both figures are about 0.4 larger between 2 and 3 nm. With a Fermi energy of only 0.2 eV in the electrodes the range of momenta is narrow and the increase is about 0.1. Thicker layers then favour the traps, even when relaxation has made them lose at 2 nm.

## Calculated quantities

```
Exact scattering: slope of ln(direct) / kappa = -2.0000
Exact scattering: slope of ln(trap) / kappa = -1.0000
Exact scattering: largest profile error = 0.11 %
Interlayer thickness = 2.0 nm
Barrier height = 2.0 eV
Insulator mass = 0.30 electron masses
Attempt rate = 1.0e+13 s^-1
Temperature = 300 K; kT = 0.0259 eV
Decay constant kappa = 3.968 nm^-1
Direct exponent 2 kappa d = 15.87
Two-step exponent kappa d = 7.94
Best trap position (numerical) = 1.0000 nm
Direct rate = 1.277e+06 s^-1
Two-step rate at midplane = 1.787e+09 s^-1
Gain at midplane = 1399
Thickness for unit gain = 0.175 nm
Full width of position profile = 0.332 nm
Effective trap-layer width = 0.198 nm
Resonant trap density = 1.0e+19 cm^-3
Areal density of direct attempts = 1.0e+13 cm^-2
Areal flux ratio, traps/direct = 55.4
Trap density for equal fluxes = 1.81e+17 cm^-3
Resonance width = 4.70e-06 eV
Spin shift of optimum = 0.044 nm
Interlayer bias = 0.10 V; field = 0.50 MV/cm
Rough breakdown field = 8.0 MV/cm
Field / breakdown field = 0.063
Tilt shift of optimum = -0.0064 nm
Direct exponent with tilt = 15.67
Fast relative permittivity = 3.0
Image energy at midplane = -0.166 eV
Direct exponent with image force = 13.35
Gain with image force = 396
Insulator gap = 6.5 eV
Direct exponent, two-band = 13.21
Gain, two-band = 369
Exponent change, transverse energy kT = 0.102
Boltzmann factor over barrier = 2.5e-34
Donor density = 1.0e+20 cm^-3
Residual silicon barrier = 0.30 eV
Silicon relative permittivity = 11.7
Depletion width = 1.97 nm
Si mass 0.19 m_e: depletion exponent = 2.41
Si mass 0.19 m_e: shift of optimum = 0.152 nm
Si mass 0.92 m_e: depletion exponent = 5.30
Si mass 0.92 m_e: shift of optimum = 0.334 nm
Trap relaxation energy = 0.50 eV
Relaxation factor on two-step rate = 4.17e-03
Gain with trap relaxation = 5.8
```
